# Second-order Jahn–Teller route from octahedral hexamethyltungsten towards a trigonal prism, part 2

The problem is whether a regular octahedral \(d^0\) complex with bond length \(R\), filled \(t_{1u}\) and empty \(t_{2g}\) orbitals is stable against the Bailar twist. The twist turns two opposite triangular faces by a relative angle \(\theta\): \(\theta=0\) is the octahedron, \(\theta=60^\circ\) the trigonal prism.

**Theorem.** The infinitesimal twist belongs to \(T_{2u}\) and can mix these orbitals, since

\[
t_{1u}\otimes t_{2g}=A_{2u}\oplus E_u\oplus T_{1u}\oplus T_{2u}.
\]

The \(t_{2u}\) displacement \(\mathbf Q\) has components along three normalized patterns \(\xi,\eta,\zeta\). In \(\zeta\), the ligands on \(\pm x\) move along \(+z\) and those on \(\pm y\) along \(-z\), each by \(\tfrac12\). For a small twist the length of \(\mathbf Q\) is \(Q=R\theta\), with \(\theta\) in radians.

**Lemma 1.** Mixing the ground state (energy \(E_0\)) with excited states (energies \(E_n\)) lowers the energy in second order in \(Q\), with denominators \(E_n-E_0\).

**Lemma 4.** For any direction of \(\mathbf Q\), the \(t_{1u}\)–\(t_{2g}\) coupling matrix has singular values \(|g|Q,|g|Q,0\), with one real constant \(g\), taken positive below.

**Proposition 5.** In a two-level model with independent electrons, a constant \(t_{1u}\)–\(t_{2g}\) gap \(D>0\), and all other contributions to the energy equal to \(\tfrac12K_0Q^2\) with \(K_0>0\),

\[
E(Q)=\tfrac12K_0Q^2-4\left[\sqrt{\frac{D^2}{4}+g^2Q^2}-\frac D2\right],\qquad K=K_0-\frac{8g^2}{D}.
\]

Here \(K\) is the force constant at the octahedron, which is unstable in this model if \(D<8g^2/K_0\).

**Proposition 6.** Define \(s=4g^2/K_0\). If \(s>D/2\), the minimum lies at

\[
Q_{\min}=\frac1g\sqrt{s^2-\frac{D^2}{4}},
\]

and its depth below the octahedron is \(2(s-D/2)^2/s\).

Energies are in eV and lengths in Å, so \(g\) is in eV/Å and \(K\), \(K_0\) are in eV/Å².

**Remark: direction.** In this model \(E\) depends on the length of \(\mathbf Q\) and not on its direction in the \(t_{2u}\) space. The \(t_{1u}\)–\(t_{2g}\) coupling destabilizes the octahedron, but it does not select the trigonal twist from the other \(t_{2u}\) distortions. That choice needs terms outside the model.

### Lemma 7: the prism is stationary along the twist

Suppose that the two faces turn rigidly, the methyl groups are identical, and each methyl group has a mirror plane containing the twist axis. If the ground-state energy is smooth at \(\theta=60^\circ\), then \(dE/d\theta=0\) there.

*Proof.* Reflection in a vertical plane changes \(\theta\) into \(-\theta\), so \(E(\theta)=E(-\theta)\). Increasing \(\theta\) by \(120^\circ\) turns one face by \(+60^\circ\) and the other by \(-60^\circ\). After the whole molecule has been turned back by \(60^\circ\), the first face is restored. The other has turned by \(-120^\circ\), which only permutes its identical ligands. Hence \(E(\theta+120^\circ)=E(\theta)\). Combining the two relations,

\[
E(60^\circ+x)=E(x-60^\circ)=E(60^\circ-x).
\]

The energy is even about \(60^\circ\), and its slope there is zero. ∎

The lemma does not say whether the prism is a minimum or a maximum. Its proof does show why Proposition 6 must fail at large angles. The true energy is periodic in \(\theta\), whereas the model continues the initial linear displacement without limit.

### Worked example: W(CH₃)₆

The calculation uses restricted Hartree–Fock theory with density fitting. Tungsten has the LANL2DZ basis and core potential, carbon the 3-21G basis and methyl hydrogen the STO-3G basis. The lengths are fixed at W–C 2.20 Å and C–H 1.09 Å, and the W–C–H angle at 110°. One hydrogen of each methyl group lies in the plane of the W–C bond and the threefold axis and points towards that axis on the side of its own face. No geometry is optimized. The angle between the W–C bonds and the threefold axis is 54.74° in the octahedron and at the 10° twist. In the prism it is 50.0°, which moves the two faces apart.

The three highest filled levels of the octahedron are −9.592, −9.584 and −9.584 eV. The methyl groups split the nominal \(t_{1u}\) set by only 0.008 eV. The empty \(t_{2g}\) levels are −0.964, −0.964 and −0.773 eV. The difference between the two averages is \(D=8.686\) eV (8.62 eV with 6-31G on carbon and hydrogen). This is a Hartree–Fock orbital gap. It omits the attraction between the excited electron and its hole and can be much larger than the excitation energies that appear in Lemma 1.

To see what the \(t_{2g}\) orbitals do, each energy is computed twice: with the full basis, and with the three \(t_{2g}\) functions of every tungsten \(d\) shell removed. The functions are defined in the fixed octahedral axes. Energies are relative to the octahedron treated in the same way.

| Structure | Full basis | t₂g removed |
|---|---:|---:|
| 10° twist | −0.490 eV | +0.121 eV |
| prism | −3.217 eV | +3.385 eV |

The twist lowers the energy when the \(t_{2g}\) functions are available and raises it when they are not. At 10° this shows that the \(t_{2g}\) functions are needed for the instability. It does not separate their mixing with \(t_{1u}\) from their mixing with other filled levels. At the prism the removed functions also take part in ordinary sigma bonding, so the change of 6.60 eV is not a purely second-order quantity. The full-basis energy difference corresponds to −310 kJ/mol. With 6-31G on carbon and hydrogen it is −3.15 eV. It depends far more on the methyl orientation. If every methyl group is turned by 60° about its W–C bond, which brings hydrogens of opposite faces of the prism to about 1.7 Å from each other, the difference is −1.51 eV.

The 10° results can be expressed as force constants. With \(Q=2.20\times0.1745=0.3840\) Å,

\[
K=\frac{2(-0.4898)}{0.3840^2}=-6.64,\qquad
K_0=\frac{2(0.1208)}{0.3840^2}=1.64
\]

in eV/Å². These are chord values between 0° and 10°, not derivatives at the octahedron. Because \(K_0\) is taken from the calculation without any \(t_{2g}\) functions, the following \(g\) is an effective value that includes their mixing with all filled levels. Solving Proposition 5 for the coupling gives

\[
g=\sqrt{\frac{(K_0-K)D}{8}}=\sqrt{\frac{8.283\times8.686}{8}}=3.00\ \text{eV/Å}.
\]

The critical gap is \(8g^2/K_0=43.9\) eV, far above \(D\). This restates the negative sign of \(K\) and is no independent confirmation, since \(g\) was obtained from \(K\).

An independent comparison is the predicted minimum. Here \(s=21.95\) eV, and Proposition 6 gives \(Q_{\min}=7.18\) Å and a depth of 28.3 eV. As an angle, \(Q_{\min}/R\) is 187°, longer than the 120° period of the twist. The prediction is meaningless. At 60°, where \(R\theta=2.304\) Å and \(gQ=6.91\) eV, the model gives

\[
\tfrac12(1.639)(2.304)^2-4\left[\sqrt{4.343^2+6.91^2}-4.343\right]\approx-10.9\ \text{eV},
\]

over three times the magnitude computed for the prism. The two-level formula explains how the sign of a force constant can change. With these parameters it cannot locate or size the finite distortion. The size of the failure depends on the choice of \(D\). At fixed \(K\) and \(K_0\), both \(g^2\) and \(s\) are proportional to \(D\), so \(Q_{\min}\) scales as \(\sqrt D\) and the depth as \(D\). A value \(D=1\) eV would give 63° and 3.3 eV. The excitation energy of W(CH₃)₆ was not computed, so this shows the sensitivity and is not a prediction.

### A sigma-only comparison: WH₆

Methyl groups are not pure sigma donors. Removing the \(t_{2g}\) functions already costs 1.41 eV in octahedral W(CH₃)₆. A plausible reason is donation from C–H bonding orbitals, but the calculation does not separate this from other effects of the methyl groups.

WH₆ provides a cleaner case. Its bond length is fixed at 1.70 Å, with LANL2DZ on tungsten and 3-21G on hydrogen. This hydrogen basis has \(s\) functions only, which form no \(t_{2g}\) combination in the octahedron. Accordingly, the cost of removing the tungsten \(t_{2g}\) functions is zero to the six decimals printed. A 10° twist changes the energy by −0.974 eV with these functions and by +0.109 eV without them. In the def2-SVP basis, which has \(p\) functions on hydrogen, the first value is −0.688 eV. The sign is the same, but the size shifts by 0.29 eV.

The coupling pattern of Lemma 4 can be tested on the same molecule. The matrix elements of the changing hydrogen–nuclear attraction between the computed \(t_{1u}\) and \(t_{2g}\) orbitals have singular values 1.911, 1.911 and 0.000 eV/Å. The same values result for the twist, for the component \(\zeta\) and for a third, general direction. These are bare couplings between fixed orbitals, without the response of the other electrons. They test the symmetry pattern and do not supply the effective \(g\) of a force constant.

Two energies reveal a limit of the harmonic description. The twist changes the energy by −0.160 eV at 3° and by −0.974 eV at 10°. A quadratic law would give a ratio of \((10/3)^2=11.1\), whereas the computed ratio is 6.1. The corresponding chord force constants are −40.5 and −22.1 eV/Å². At 0.5° the chord value is −53.2 eV/Å², so the 10° value gives less than half of the curvature found there. The self-consistent electrons respond far more strongly than the orbital gap of 8.3 eV suggests. At the octahedron the lowest singlet excitation in configuration interaction with single excitations is of \(t_{1u}\to t_{2g}\) type and lies at 0.55 eV (1.30 eV with def2-SVP). The lowest eigenvalue of the closed-shell orbital Hessian \(A+B\) is 0.56 eV (1.36 eV). With so small a denominator, higher-order terms are expected already at small angles. The octahedral solution is stable against closed-shell orbital rotations. In the LANL2DZ/3-21G basis it is unstable against spin polarization, with a triplet eigenvalue of −0.27 eV (+0.30 eV with def2-SVP), so there a spin-unrestricted solution lies lower. For W(CH₃)₆ there is a single small angle, so the same reservation applies to its \(K\), \(K_0\) and \(g\). The energy drops quoted here are relative to the symmetric octahedral solution.

Other distortions compete with the twist. At the same displacement norm of \(R\theta\) with \(\theta=3^\circ\), motion along \(\zeta\) gives −0.153 eV, within 5% of the twist. This is compatible with the isotropy of the second-order energy, but it is not a sharp test, because the energy is not quadratic even at this angle. Continued to 60° at fixed bond length, the \(\zeta\) path ends 4.73 eV below the octahedron, and the twist ends 4.95 eV below it. In this basis the prism is therefore preferred by 0.22 eV between these two unrelaxed structures. With def2-SVP the prism lies 4.46 eV and the \(\zeta\) structure 4.19 eV below the octahedron. Both values shift by about 0.5 eV, while the preference stays similar at 0.27 eV. Neither structure is relaxed, so this is not the preference between true minima.

The product in the theorem also contains \(T_{1u}\). A \(t_{1u}\) bend, in which the four ligands on the \(x\) and \(y\) axes move the same way along \(z\) while the metal stays fixed, lowers the energy by 0.769 eV. Its ligand norm equals that of the 10° twist, which gives 0.974 eV. The octahedron of WH₆ is thus unstable towards more than the Bailar twist.

### The real molecule and the limits of the result

Molecular W(CH₃)₆ has a distorted trigonal prismatic skeleton in which the two triangular faces are unequal, with symmetry close to \(C_{3v}\). Its W–C bonds are roughly 2.1 to 2.2 Å long, so the chosen 2.20 Å is at the long end. The assumption most visibly broken is the equality of the two faces. In WH₆, changing the polar angles of the faces from 54.74° to 69.74° and 39.74° lowers the rigid prism by a further 1.10 eV (1.02 eV with def2-SVP). This number belongs to the hydride and should not be transferred to the methyl compound, whose ligands are larger.

For W(CH₃)₆ itself, second-order Møller–Plesset theory in the same basis changes the energy difference between prism and octahedron by −0.455 eV. That is 14% of the Hartree–Fock magnitude and favours the prism. At 300 K, \(k_BT=0.026\) eV is less than 2% of the computed difference for either methyl orientation, so thermal energy does not offset it in this model. Geometry relaxation, larger basis sets, spin–orbit coupling and zero-point motion are not included, and the stability of the Hartree–Fock solutions for this molecule was not tested. The value of −3.2 eV is therefore an illustration at a stated level of theory and not a reference energy. It is not a barrier either, since no transition state was sought. Nor does it predict the volatility or the decomposition temperature of the compound as a precursor.

The argument carries over to other octahedral \(d^0\) alkyls and hydrides under definite conditions: the \(t_{2g}\) set must be empty and close enough in energy to the \(t_{1u}\) bonding set, the coupling must be strong, and ligand repulsion must be weak enough. Ligands that donate into \(t_{2g}\) through pi orbitals raise its antibonding combinations. If the other quantities stay the same, the larger \(D\) reduces the second-order term and favours the octahedron. In real molecules the filled levels change too. For WF₆ with W–F 1.83 Å, LANL2DZ on tungsten and 3-21G on fluorine, the gap between the highest filled \(t_{1u}\) and the empty \(t_{2g}\) level is 15.9 eV, against 8.3 eV in WH₆. Only 0.9 eV of the increase comes from a higher \(t_{2g}\) level; the rest comes from lower filled levels. A 10° twist raises the energy of this WF₆ octahedron by 0.07 eV. These gaps are again Hartree–Fock orbital gaps and not excitation energies. Bulky ligands favour the octahedron as well, through a larger \(K_0\). The direct product is unchanged in all these cases. In the two-level model, the balance between \(K_0\) and \(8g^2/D\) decides whether the octahedron is stable against a small twist. In a real molecule a strongly distorted structure may be lower in energy even when the octahedron is stable in this sense. The numerical output lists the computed values except those for def2-SVP, 6-31G, the turned methyl groups, the 0.5° twist, the excitation and stability analysis and WF₆.

## Values computed for the example and the checks

```
t1u x t2g = A2u + Eu + T1u + T2u
vibrations: 1 A1g + 1 Eg + 1 T2g + 2 T1u + 1 T2u
share of twist in T2u: 1.000000
WH6, RHF, LANL2DZ / 3-21G
W-H length: 1.70 angstrom
t1u to t2g orbital gap: 8.296 eV
bare couplings, twist: 1.9108 1.9108 0.0000 eV/angstrom
bare couplings, zeta: 1.9108 1.9108 0.0000 eV/angstrom
bare couplings, generic: 1.9108 1.9108 0.0000 eV/angstrom
octahedron, cost of deleting t2g: 0.000000 eV
3 deg twist, energy change: -0.16043 eV
same Q along zeta: -0.15303 eV
10 deg twist, energy change: -0.9742 eV
10 deg twist, t2g deleted: 0.1087 eV
t1u bend of same ligand norm: -0.7690 eV
rigid prism minus octahedron: -4.953 eV
60 deg zeta path minus octahedron: -4.733 eV
C3v (polar +-15 deg) minus prism: -1.103 eV
W(CH3)6, RHF, LANL2DZ / 3-21G / STO-3G
W-C length: 2.20 angstrom
C-H length: 1.09 angstrom
W-C-H angle: 110.0 deg
octahedral polar angle: 54.74 deg
prism polar angle: 50.0 deg
top filled levels: -9.592 -9.584 -9.584 eV
empty t2g levels: -0.964 -0.964 -0.773 eV
mean orbital gap D: 8.686 eV
methyl splitting of t1u: 0.008 eV
octahedron, cost of deleting t2g: 1.412 eV
Q at 10 deg: 0.3840 angstrom
10 deg twist, energy change: -0.4898 eV
10 deg twist, t2g deleted: 0.1208 eV
force constant K: -6.644 eV/angstrom^2
force constant K0, t2g deleted: 1.639 eV/angstrom^2
effective coupling g: 2.999 eV/angstrom
critical gap 8g^2/K0: 43.905 eV
model minimum Q: 7.176 angstrom
model minimum as Q/R: 186.9 deg
model depth: 28.251 eV
prism minus octahedron: -3.217 eV
prism minus octahedron: -310.4 kJ/mol
same with t2g deleted: 3.385 eV
MP2 correction to difference: -0.455 eV
kT at 300 K: 0.0259 eV
```

The molecular numbers use the small basis 3-21G, STO-3G and are not converged values.
